# Exact-diagonalization DMFT for the half-filled Hubbard model: bath error and coexistence

## Symmetry fixes the bath

At half filling the local interaction can be written $U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)$. Replace every impurity operator $d$ by $d^\dagger$, and every bath operator $c_k$ by $-c_{k'}^\dagger$, where $k'$ is a level with energy $-e_k$ and the same coupling. The interaction is unchanged because $n-\tfrac12$ changes sign for both spins. The bath energy is unchanged because $e_kc_k^\dagger c_k\to e_kc_{k'}c_{k'}^\dagger=e_k-e_kc_{k'}^\dagger c_{k'}$, where $-e_k$ is the energy of $k'$ and the constants cancel in pairs. The hybridization is unchanged because

$$V(d^\dagger c_k+c_k^\dagger d)\to V(-d\,c_{k'}^\dagger-c_{k'}d^\dagger)=V(c_{k'}^\dagger d+d^\dagger c_{k'}).$$

The transformation exchanges adding and removing an electron, so the local spectral function is even, $A(E)=A(-E)$. At $\omega_n=(2n+1)\pi k_BT$ this gives

$$G(i\omega)=\int\frac{A(E)\,dE}{i\omega-E}=-i\int A(E)\frac{\omega}{\omega^2+E^2}dE\equiv-ig(\omega),$$

since the part odd in $E$ integrates to zero. Here $g$ is real, and positive for $\omega>0$. Likewise the hybridization is $\Delta=-ih$ and the self-energy $\Sigma=-is$, with the constant Hartree term absorbed in the symmetric interaction.

Bath levels must come in pairs $\pm e_k$, apart from a possible level at zero. A pair contributes

$$\frac{V^2}{i\omega-e}+\frac{V^2}{i\omega+e}=\frac{2i\omega V^2}{-\omega^2-e^2}=-i\,\frac{2V^2\omega}{\omega^2+e^2},$$

and a zero level contributes $V_0^2/(i\omega)=-iV_0^2/\omega$. With $p$ pairs the bath function is therefore

$$h_b(\omega)=\frac{V_0^2}{\omega}+\sum_{k=1}^{p}\frac{2V_k^2\,\omega}{\omega^2+e_k^2}.$$

The pair terms vanish as $\omega\to0$. The zero level can supply low-energy hybridization to a metal, while an insulator can nearly decouple it.

## Lattice condition

The lattice is a paramagnetic Bethe lattice with coordination $z\to\infty$, hopping $t_b$ and $zt_b^2=D^2/4$. Its density of states is a semicircle of half-width $D$. An electron leaving a site visits one of $z$ neighbours and returns, which gives $\Delta=zt_b^2G_{\rm cav}$. The cavity function $G_{\rm cav}$, with the original site removed, equals $G$ up to terms of order $1/z$. Hence

$$\Delta=\frac{D^2}{4}G,\qquad h=\frac{D^2}{4}g.$$

Dyson's equation $G^{-1}=i\omega-\Sigma-\Delta$ becomes $i/g=i(\omega+s+h)$. With $x=\omega+s$,

$$x=\frac1g-\frac{D^2}{4}g,\qquad g=\frac{2}{D^2}\left(\sqrt{x^2+D^2}-x\right).$$

The positive root has the required limit $g\to1/x$ at large $x$. At $U=0$ it is the metallic seed, with $g\to2/D$ at zero frequency. The isolated atom has half its spectral weight at each of $\pm U/2$, so the insulating seed is $g=\omega/(\omega^2+U^2/4)$.

## Algorithm

```
choose U, kT, number of pairs p
h <- (D^2/4) * g_seed
repeat
    fit e_k and V^2 >= 0 so that h_b approximates h
    diagonalize the impurity with this bath
    g <- thermal Lehmann sum
    update <- max |(D^2/4) g - h|
    h <- (D^2/4) g
until update < tolerance
s <- 1/g - h_b - w
repeat from the other seed at the same U and kT
```

**Fit.** The cost is $\sum_n\omega_n^{-1}[h_b(\omega_n)-h(\omega_n)]^2$. For given $e_k$ it is quadratic in the squared couplings, so these follow from linear least squares, and the nonlinear search runs over the $e_k$ alone. If a squared coupling comes out negative, the most negative one is set to zero and the others are refitted. This is a heuristic for the constrained minimum. Several starting sets of $e_k$ reduce the risk of a poor local minimum.

Solving for $V_0^2$ instead of $V_0$ matters for coexistence. Since $\partial h_b/\partial V_0=2V_0/\omega$ vanishes at $V_0=0$, a gradient search in $V_0$ started there would stay there, and an insulating seed could be preserved artificially.

**Diagonalization.** The numbers $N_\uparrow$ and $N_\downarrow$ are conserved. Between eigenstates $m$ and $n$,

$$G(i\omega)=\frac1{\mathcal Z}\sum_{mn}\frac{(e^{-E_m/k_BT}+e^{-E_n/k_BT})\,|\langle n|d^\dagger|m\rangle|^2}{i\omega-(E_n-E_m)}.$$

Particle-hole symmetry pairs each transition energy with its negative at equal weight. This leaves $g=\sum_j w_j\,\omega/(\omega^2+E_j^2)$, and $\{d,d^\dagger\}=1$ requires $\sum_jw_j=1$. The symmetry-reduced solver was tested with three bath levels against diagonalization in the full Fock space without symmetries, at $U=2$ eV and $k_BT=0.2$ eV. The largest difference in $G$ was about $10^{-12}$ eV$^{-1}$.

**Cost.** With $L$ sites including the impurity, the largest sector has dimension $\binom{L}{L/2}^2$ for even $L$. Five bath levels give $20^2=400$ and seven give $70^2=4900$. Dense diagonalization scales as the cube of the dimension, so the largest sector becomes $(4900/400)^3\approx1800$ times dearer. One matrix of eigenvectors then takes $4900^2\times8$ bytes, about 190 MB. Beyond five levels a sparse low-temperature solver is the natural replacement.

## How a fit error reaches the lattice

The impurity self-energy gives $x=\omega+s=1/g-h_b$. Inserted in the lattice equation, it produces a lattice function $g_l=g+\delta g$ that differs from $g$ unless the fit is perfect:

$$\frac1g-h_b=\frac1{g+\delta g}-\frac{D^2}{4}(g+\delta g).$$

To first order $1/(g+\delta g)=1/g-\delta g/g^2$. Cancelling $1/g$ and collecting $\delta g$ gives

$$\delta g=\frac{h_b-D^2g/4}{1/g^2+D^2/4}.$$

Both terms in the denominator are positive, so at this order $|\delta g|$ is at most $g^2$ times the residual, and also at most $4/D^2$ times it. An insulator with small $g$ suppresses the error strongly at low frequency. The formula was tested for both five-level solutions below against direct integration over the density of states. It agreed within 20% of the largest mismatch, plus $10^{-6}$ eV$^{-1}$.

This mismatch measures the consistency of the loop for a given $\Sigma$. It does not measure the error of $\Sigma$ itself, for which the bath size must be changed.

## Energy

For band energy $\varepsilon$ and $\zeta=i\omega-\Sigma$, the lattice function is $1/(\zeta-\varepsilon)$. Averaging over the density of states,

$$\left\langle\frac{\varepsilon}{\zeta-\varepsilon}\right\rangle=\left\langle\frac{\zeta}{\zeta-\varepsilon}-1\right\rangle=\zeta G-1=\frac{D^2}{4}G^2,$$

where the last step uses $\zeta=D^2G/4+1/G$. Two spins and equal contributions from $\pm\omega_n$, with $G^2=-g^2$, give

$$E_{\rm kin}=2k_BT\sum_{n}\frac{D^2}{4}G^2=-k_BT\,D^2\sum_{n\ge0}g(\omega_n)^2.$$

For $n\ge N$ one has $g\approx1/\omega_n$ and $\sum_{n\ge N}(2n+1)^{-2}\approx1/(4N)$. The tail is therefore $-D^2/(4\pi^2Nk_BT)$. At $U=0$, $D=1$ eV and 100 K, the sum and a direct integral over occupied states both give $-0.4243$ eV. The total energy is $E=E_{\rm kin}+Ud$, with double occupancy $d=\langle n_\uparrow n_\downarrow\rangle$.

The insulator has a useful large-$U$ limit. With the atomic $g$ and $k_BT\ll U$, the sum $k_BT\sum_{n\ge0}$ becomes $\int_0^\infty d\omega/2\pi$:

$$E_{\rm kin}\approx-\frac{D^2}{2\pi}\int_0^\infty\frac{\omega^2\,d\omega}{(\omega^2+U^2/4)^2}=-\frac{D^2}{2\pi}\,\frac{\pi}{2U}=-\frac{D^2}{4U}.$$

At this order the free energy per site is $F=-a/U-k_BT\ln2$, the last term being the entropy of free spins. Then $d=\partial F/\partial U=a/U^2$ and $E=F+TS=-a/U$, so $E_{\rm kin}=E-Ud=-2a/U$. Comparison gives $a=D^2/8$, hence $E\approx-D^2/(8U)$ and $d\approx D^2/(8U^2)$.

## Two solutions at one set of parameters

Take $D=1$ eV, $U=2.5$ eV and $T=100$ K, so $k_BT=8.62$ meV. The 96 Matsubara frequencies run from $\omega_0=0.0271$ eV to 5.17 eV. With three bath levels the two seeds lead to different solutions. These were then used to start the five-level runs. Convergence means an update of $h$ below 0.1 meV.

| Five bath levels | Metal | Insulator |
|---|---:|---:|
| $g(\omega_0)$ (eV$^{-1}$) | 1.437 | 0.049 |
| $g(\omega_0)/g(\omega_1)$ | 1.44 | 0.37 |
| $s(\omega_0)$ (eV) | 0.310 | 20.5 |
| Double occupancy | 0.0415 | 0.0240 |
| Energy (eV/site) | $-0.0557$ | $-0.0526$ |

The ratio in the second row identifies the phase. In the metal $g$ grows towards low frequency. A gapped spectrum gives $g\propto\omega$ at low frequency, for which the ratio is $1/3$.

The metallic bath has $V_0^2=0.00704$ eV$^2$ and pairs at 0.0753 and 1.11 eV. At $\omega_0$ the zero level contributes $0.00704/0.0271=0.260$ eV, and the pairs 0.095 and 0.004 eV. Their sum, 0.359 eV, matches $D^2g/4=1.437/4$ eV. Then

$$s(\omega_0)=\frac{1}{1.437}-0.359-0.027=0.310\ \text{eV},$$

$$Z=\frac{1}{1+s(\omega_0)/\omega_0}=\frac{0.0271}{0.0271+0.310}=0.080.$$

This $Z$ is a quasiparticle weight to the extent that $s$ is linear at low frequency. The table gives $g(\omega_1)=1.437/1.44=0.998$ eV$^{-1}$, and the lattice condition then gives $s(\omega_1)\approx0.67$ eV. That is 2.2 times $s(\omega_0)$, where a linear $s$ would give 3, so $Z$ is only a rough estimate here. In the insulator $V_0^2$ has fallen to $3\times10^{-5}$ eV$^2$, and the same expression has no such meaning.

The large-$U$ limit predicts an insulating energy of $-1/(8\times2.5)=-0.050$ eV and $d=1/(8\times6.25)=0.020$. The computed values, $-0.0526$ eV and 0.024, lie beyond these in magnitude by about 5% and 20%.

Local stability was tested with three levels. Mixing 2% of the other solution into $h$ shifts it by about 7 meV at $\omega_0$. Iteration brought both solutions back to within 2 meV at every frequency. This probes one direction of disturbance.

Sweeps in steps of 0.1 eV, each starting from the previous solution, bracket the three-level window. Going up, the metal survives at 2.5 eV and is lost at 2.6 eV. Going down, the insulator survives at 2.4 eV and is lost at 2.3 eV. The five-level edges were not determined.

## What the bath size changes

The fit error quoted here is the root-mean-square residual of $h$ with weight $1/\omega_n$. For the $U=0$ hybridization at 100 K it is 206, 29, 2.2 and 0.12 meV with one, three, five and seven levels.

In the interacting metal it falls from 29 meV with three levels to 1.7 meV with five, or from 8% to 0.5% of $h(\omega_0)$. The five-level lattice mismatch is at most 0.0018 eV$^{-1}$, against $g(\omega_0)=1.437$ eV$^{-1}$. The observables respond unevenly: $Z$ moves from 0.083 to 0.080, while double occupancy rises from 0.0378 to 0.0415, about 10%.

The energy is the most delicate quantity. With five levels the metal lies 3.1 meV per site below the insulator. This is a small remainder: the metal gains 47 meV of kinetic energy and pays 44 meV of interaction energy. Going from three to five levels raises the metal's energy by 12.7 meV and changes the insulator's by 0.04 meV. Evaluating the kinetic energy with $h_bg$ in place of $D^2g^2/4$, which is the same for a perfect fit, reduces the five-level difference to 1.3 meV. The 3.1 meV is therefore not established as converged.

Nor does the energy alone select the stable phase. The free-spin term $k_BT\ln2$ is 6.0 meV, larger than the energy difference, and can favour the insulator if the metal's entropy is low enough. Locating the first-order transition requires free energies with a converged bath.

## Failure modes

**Fit weight.** With three levels, and starting from the converged metal of the $1/\omega_n$ fit, a uniform weight gives a converged solution with $Z=0.0027$ by the formula above. This means $s(\omega_0)=\omega_0(1/Z-1)\approx10$ eV, so the metal has been lost. A uniform weight gives $\omega_0$ only 1/96 of the total weight, against about 31% for $1/\omega_n$, so the low frequencies are fitted less closely. The loss does not start from a weaker zero level: the first uniform fit raises $V_0^2$ from 0.009 to 0.011 eV$^2$ and moves the single pair from 0.24 to 0.73 eV. With five levels the uniform weight keeps the metal, with $Z\approx0.08$, so this failure belongs to the small bath. Coexistence found with one weight and a small bath should be repeated with another weight and a larger bath.

**High-frequency tail.** The lattice condition requires $V_0^2+2\sum_kV_k^2=D^2/4=0.25$ eV$^2$. The five-level metal has 0.230 eV$^2$, 8% too little, because the fit does not impose this sum. A constraint would restore it, but the minimum of the fit cost over the sampled frequencies could then only stay equal or rise.

**False convergence.** Suppose the error shrinks by a factor $q$ per iteration, $0<q<1$. If it was $\eta$ before a step, the update is $(1-q)\eta$ and the remaining error $q\eta$. The remaining error is thus $q/(1-q)$ times the update, which is large when $q$ approaches one, as can happen close to the point where a solution disappears. Tighten the tolerance there before quoting an edge.

**Discrete spectrum.** In the five-level insulator the first poles with appreciable weight lie 0.61 eV apart, on either side of zero energy, and less than 1% of the spectral weight lies between them. This separation is only a rough gap estimate and lies on the high side: it exceeds $U-2D=0.50$ eV, and the lattice spectrum built from the same self-energy opens at about 0.5 to 0.55 eV. A finite set of poles does not resolve a band edge.

## Relation to switching oxides

The bandwidth $2D=2$ eV is of the order found in vanadium oxides such as V$_2$O$_3$, but the model has one orbital, a chosen value of $U$ and a rigid lattice. It also suppresses magnetic order. For an assumed coordination of 6, diagonalizing two sites gives an exchange $J=65$ meV. The mean-field condition $m=\tfrac12\tanh[zJm/(2k_BT)]$, linearized in $m$, gives $k_BT_N=zJ/4$, or about 1130 K. An unfrustrated lattice would thus be ordered at 100 K in this estimate, and the two solutions describe a paramagnet that order would replace. V$_2$O$_3$ is itself an antiferromagnetic insulator below roughly 150 K, and heating turns it metallic. That transition involves magnetic order and a lattice distortion, and the model does not describe it. In the model, heating removes the metallic solution: at 300 K, with the same $U$ and three levels, both seeds end in nearly the same insulating solution, so no coexistence is found. This sense resembles the transition from paramagnetic metal to paramagnetic insulator on heating in slightly Cr-doped V$_2$O$_3$, which also carries a volume change absent here. Dropping the 0.61 eV gap across an assumed 0.3 nm spacing takes 20 MV/cm. Thresholds in vanadium-oxide devices are roughly 0.01 to 0.1 MV/cm, some hundreds to thousands of times smaller. Joule heating, filaments and structural change, all absent here, can act at such fields, so the coexistence window should not be used to predict a switching voltage. The remaining values are in the numerical output.

## Table of computed values

```
half-width D = 1.00 eV, U = 2.50 eV
temperature = 100 K, kT = 8.617 meV
Matsubara points = 96, first = 0.0271 eV, last = 5.171 eV
solver minus brute force, max |dG| = 1.0e-12 1/eV
hybridization energy: trace -0.734045 eV, sum -0.734045 eV
U=0 kinetic energy: quadrature -0.424258 eV, sum -0.424258 eV
U=0 weighted rms fit error, 1 levels = 206.0452 meV
U=0 weighted rms fit error, 3 levels = 29.0292 meV
U=0 weighted rms fit error, 5 levels = 2.1900 meV
U=0 weighted rms fit error, 7 levels = 0.1171 meV
metal, 3 levels: iterations 17, last update 0.092 meV
  g(w0) = 1.4476 1/eV, g(w0)/g(w1) = 1.408
  s(w0) = 0.2979 eV, double occupancy = 0.03783
  energy = -0.06845 eV/site, rms fit error = 29.363 meV
insulator, 3 levels: iterations 12, last update 0.072 meV
  g(w0) = 0.0526 1/eV, g(w0)/g(w1) = 0.472
  s(w0) = 18.9539 eV, double occupancy = 0.02396
  energy = -0.05258 eV/site, rms fit error = 4.354 meV
metal, 5 levels: iterations 11, last update 0.096 meV
  g(w0) = 1.4365 1/eV, g(w0)/g(w1) = 1.441
  s(w0) = 0.3099 eV, double occupancy = 0.04146
  energy = -0.05571 eV/site, rms fit error = 1.678 meV
insulator, 5 levels: iterations 9, last update 0.071 meV
  g(w0) = 0.0486 1/eV, g(w0)/g(w1) = 0.368
  s(w0) = 20.5488 eV, double occupancy = 0.02396
  energy = -0.05262 eV/site, rms fit error = 0.401 meV
metal Z: 3 levels 0.0833, 5 levels 0.0803
metal Z, 3 levels, uniform fit weight = 0.0027, last update 0.087 meV
metal 5-level pair energies (eV): 0.0753 1.1115
metal squared couplings, zero level first (eV^2): 0.007035 0.011242 0.100047
metal target, fit error with 1, 3, 5 levels (meV): 86.414 30.178 1.677
metal lattice-impurity mismatch, max |dg| = 0.00177 1/eV
insulator 5-level pair energies (eV): 0.3649 1.2841
insulator squared couplings, zero level first (eV^2): 0.000030 0.019103 0.102083
insulator target, fit error with 1, 3, 5 levels (meV): 66.666 6.580 0.405
insulator lattice-impurity mismatch, max |dg| = 0.00014 1/eV
3 levels, sweep up: metal at 2.5 eV, lost at 2.6 eV
3 levels, sweep down: insulator at 2.4 eV, lost at 2.3 eV
insulator minus metal energy, 5 levels = 3.10 meV/site
spin entropy scale kT ln 2 = 5.97 meV/site
insulator gap estimate (1% weight inside) = 0.613 eV
assumed coordination = 6, spacing = 0.3 nm
superexchange = 64.98 meV, mean-field Neel temperature = 1131 K
field dropping one gap per spacing = 20.4 MV/cm
300 K, 3 levels, metallic seed: g(w0)/g(w1) = 0.496, double occ. 0.02394, update 0.079 meV
300 K, 3 levels, atomic seed: g(w0)/g(w1) = 0.492, double occ. 0.02393, update 0.081 meV
```
